# Why Gamma-X Mixing in GaAs/AlAs Follows AlAs Monolayer Parity

## Definitions and conventions

A (001) superlattice has $N$ GaAs and $M$ AlAs monolayers per period. The cubic lattice constant is $a$, a monolayer has thickness $b=a/2$, and the period is $d=(N+M)b$. The superlattice wavevector along the growth axis $z$ is $q$, and the in-plane wavevector is zero. Interfaces are abrupt and share an As plane. Spin, strain, the in-plane X valleys and the electron-hole attraction are left out.

As planes are numbered by $n$. One AlAs layer runs from As plane $0$ to As plane $M$, and its Al planes are numbered $j=1,\dots,M$, with plane $j$ between As planes $j-1$ and $j$.

The conduction minimum at $X_z$ is taken at wavevector $2\pi/a$; a small displacement of the minimum away from X by the camel's-back structure is left out. One monolayer therefore advances its Bloch phase by $(2\pi/a)(a/2)=\pi$, and the states of the two valleys are written

$$\psi_\Gamma(n)=f(n),\qquad \psi_X(n)=(-1)^n g(n),$$

with slowly varying envelopes $f$ and $g$. The coupling is $V=\langle\psi_\Gamma|H|\psi_X\rangle$.

One property of the crystal is taken as input: the lowest X state is even under a twofold rotation about an in-plane cubic axis through an As atom. The Gamma conduction state is even under the same rotation.

## What happens

At $q=0$ the lowest Gamma state and the lowest X state of the AlAs layer mix if $M$ is even. If $M$ is odd they do not, and their levels cross. The parity of the GaAs width does not decide this.

The reason is symmetry. Let $R$ be the rotation, which reverses $y$ and $z$, and let $\boldsymbol\tau=(a/4)(1,1,1)$ lead from an As atom to a cation. Rotation about the cation is

$$\mathbf r\to R(\mathbf r-\boldsymbol\tau)+\boldsymbol\tau=R\mathbf r+(\boldsymbol\tau-R\boldsymbol\tau),\qquad \boldsymbol\tau-R\boldsymbol\tau=\tfrac a2(0,1,1).$$

It equals the rotation about As followed by a lattice translation with $z$ component $a/2$. That translation multiplies the X Bloch function by $-1$ and the Gamma function by $+1$. The X function is thus even about As planes and odd about cation planes, while the Gamma function is even about both.

The centre of the AlAs layer is an As plane for even $M$ and an Al plane for odd $M$. Rotation about this centre maps the superlattice onto itself. The lowest envelopes at $q=0$ are even about it, so the full X state has parity $(-1)^M$ and the full Gamma state has parity $+1$. States of opposite parity do not couple.

The alternating phase alone shows that the result switches with each added monolayer. Which parity gives mixing follows from the symmetry of the X state about As.

## Where the coupling comes from

A chain with one orbital per As plane shows how the interfaces produce $V$. Hops reach three planes, and the bulk band is

$$E(k)=e+2t_1\cos kb+2t_2\cos 2kb+2t_3\cos 3kb .$$

Setting $kb=0$ and $kb=\pi$ gives the band edges

$$E_\Gamma=e+2t_1+2t_2+2t_3,\qquad E_X=e-2t_1+2t_2-2t_3 .$$

Replacing Ga by Al on one cation plane adds $\delta e/2$ to the site energy of each neighbouring As plane and $\delta t$ to the hop between them; $t_2$ and $t_3$ stay the same. A fully replaced crystal then has the edge changes

$$\delta E_\Gamma=\delta e+2\,\delta t,\qquad \delta E_X=\delta e-2\,\delta t .$$

States are assigned to the Gamma valley for $|k|\le\pi/(2b)$ and to the X valley otherwise. Together the two sets are complete. Uniform GaAs conserves $k$ and does not connect them, so all of $V$ comes from the Al planes. With real envelopes, plane $j$ contributes

$$\tfrac{\delta e}{2}\left[(-1)^{j-1}f_{j-1}g_{j-1}+(-1)^jf_jg_j\right]+\delta t\left[(-1)^jf_{j-1}g_j+(-1)^{j-1}f_jg_{j-1}\right].$$

Taking out $(-1)^{j-1}$ leaves

$$w_j=\tfrac{\delta e}{2}\left(f_{j-1}g_{j-1}-f_jg_j\right)+\delta t\left(f_jg_{j-1}-f_{j-1}g_j\right).$$

Let $\Delta f=f_j-f_{j-1}$ and $\bar f=(f_j+f_{j-1})/2$, and likewise for $g$. Multiplying out confirms two identities:

$$f_jg_j-f_{j-1}g_{j-1}=\Delta f\,\bar g+\bar f\,\Delta g,\qquad f_jg_{j-1}-f_{j-1}g_j=\Delta f\,\bar g-\bar f\,\Delta g .$$

Inserting them and collecting terms gives

$$w_j=-\left(\tfrac{\delta e}{2}-\delta t\right)\Delta f\,\bar g-\left(\tfrac{\delta e}{2}+\delta t\right)\bar f\,\Delta g
=-\tfrac12\left[\delta E_X\,\Delta f\,\bar g+\delta E_\Gamma\,\bar f\,\Delta g\right].$$

For constant envelopes $w_j=0$: the X function is odd about the replaced cation plane and the Gamma function is even. In this chain the coupling therefore needs an envelope slope.

### The interior cancels

The total is

$$V=\sum_{j=1}^{M}(-1)^{j-1}w_j .$$

Suppose $A_j$ satisfies $A_j+A_{j+1}=w_j$. Neighbouring terms then cancel in pairs and

$$V=A_1-(-1)^M A_{M+1}.$$

For smooth $w$, write $A_{j+1}=A_j+\Delta A_j$, so that $(2+\Delta)A_j=w_j$. Expanding the inverse in differences gives

$$A_1=\tfrac12w_1-\tfrac14(w_2-w_1)+\tfrac18(w_3-2w_2+w_1)-\dots\simeq\tfrac78w_1-\tfrac12w_2+\tfrac18w_3 .$$

Backward differences from the other end give

$$A_{M+1}\simeq\tfrac78w_M-\tfrac12w_{M-1}+\tfrac18w_{M-2}.$$

The coupling thus comes from a few planes at each interface. The deep interior drops out because successive planes scatter with opposite signs.

### The two interfaces add or cancel

For envelopes even about the layer centre, mirroring plane $j$ to plane $M+1-j$ reverses $\Delta f$ and $\Delta g$ but not $\bar f$ and $\bar g$. Hence $w_{M+1-j}=-w_j$, so $A_{M+1}=-A_1$ and

$$V=A_1\left[1+(-1)^M\right].$$

The zero for odd $M$ does not rest on the smooth expansion. Relabelling $j\to M+1-j$ in the full sum gives

$$V=\sum_j(-1)^{M-j}(-w_j)=(-1)^M\sum_j(-1)^{j-1}w_j=(-1)^MV,$$

which forces $V=0$ for odd $M$.

The second X subband has an odd envelope. Then $w_{M+1-j}=+w_j$ and the factor becomes $1-(-1)^M$. An odd layer therefore removes the mixing with the lowest X subband but permits it with the second.

## How large it is

The example uses round parameters of GaAs/AlAs type: $b=0.283$ nm, Gamma edges at 0 and 1.0 eV, a GaAs X edge at 0.5 eV, a GaAs Gamma mass of 0.067 and an AlAs X mass of 0.8 free-electron masses. The X mass is a model value, somewhat below the longitudinal mass near 1 that governs motion along $z$ in the $X_z$ valley of real AlAs. The AlAs X edge is set to 0.163 eV so that, for $M=10$, the interpolated crossing lies at a GaAs width of 3.5 nm. That position is an input. Because $t_2$ and $t_3$ are common to both materials, the other two masses are not free: the chain has an AlAs Gamma mass of 0.07, about half the real value, and a GaAs X mass of 1.8. The coupling strengths are properties of this one-band chain and do not predict those of the crystal.

The fitted changes are $\delta e=0.3314$ eV and $\delta t=0.3343$ eV. They reproduce the edge changes:

$$\delta E_\Gamma=0.3314+0.6686=1.000\ \text{eV},\qquad \delta E_X=0.3314-0.6686=-0.337\ \text{eV}.$$

For $N=12$ the couplings at $q=0$ are:

- $M=6$: 11.0 meV
- $M=8$: 8.9 meV
- $M=10$: 7.3 meV
- $M=12$: 6.0 meV
- $M=7,9,11,13$: zero to the printed precision

For $M=10$ the three-plane formula gives $3.69$ meV at each interface. Their sum is 7.38 meV, 1.6% above the direct value of 7.27 meV. Keeping just $w/2$ at each edge gives $2\times3.18=6.36$ meV, about 12% below it. For $M=11$ the edges give $-3.37$ and $+3.37$ meV. Each interface still scatters; the sum vanishes. The overall sign of a pair has no meaning, because it changes with the sign chosen for either state.

Changing $N$ from 12 to 13 at $M=10$ lowers $|V|$ from 7.3 to 6.7 meV and does not switch it off. For the second X subband the coupling is zero at $M=10$ and 8.9 meV at $M=11$. If the orbitals are placed on cation planes, which makes the X state even about those planes, $M=10$ gives zero and $M=11$ gives 7.0 meV. This confirms that the X state's symmetry fixes the favoured parity.

### The anticrossing

Near resonance the two levels obey

$$\begin{pmatrix}E_1&V\\V^*&E_2\end{pmatrix},\qquad E_\pm=\frac{E_1+E_2}{2}\pm\frac S2,\qquad S=\sqrt{D^2+4|V|^2},$$

where $D=E_1-E_2$ is the Gamma energy minus the X energy. Both energies include second-order shifts from the other subbands of the opposite valley.

A GaAs layer changes by whole monolayers, and $3.5/0.283=12.4$ lies between two of them. For $M=10$:

- $N=12$ (3.40 nm): $D=7.7$ meV and $S=\sqrt{7.66^2+(2\times7.265)^2}=16.4$ meV.
- $N=13$ (3.68 nm): $D=-13.2$ meV and $S=\sqrt{13.19^2+(2\times6.739)^2}=18.9$ meV.

Full diagonalization gives 16.45 and 18.89 meV. From $N=10$ to $15$ the two-level splitting agrees with the full one within 0.03 meV.

The detuning changes by $7.7+13.2=20.9$ meV between these widths. The condition $|D|<2|V|\approx14$ meV therefore covers about $\pm0.7$ monolayer, so integer widths sample the anticrossing at one or two points. Tracing it continuously needs another control. With $N=12$ and the AlAs X edge as that control, the minimum gap for $M=10$ is 14.4 meV, equal to $2|V|$ within 0.2%. For $M=11$ the levels cross.

The Gamma share of the upper state is the derivative of $E_+$ with respect to $E_1$ at fixed $V$ and $E_2$:

$$P_\Gamma^{+}=\frac12\left(1+\frac DS\right).$$

At $N=12$, $M=10$ this is $\tfrac12(1+7.66/16.43)=0.73$, leaving a share of 0.27 in the lower, mainly X-like state. At $N=10$ that lower share is $\tfrac12(1-60.1/62.5)\approx0.02$. One or two monolayers of GaAs thus change the character of the lowest state strongly.

## When the parity rule changes or fades

**Away from $q=0$.** If Gamma tunnelling through AlAs and X tunnelling through GaAs are both weak, $g$ stays even about its own AlAs layer and $f$ near each interface belongs to the adjacent GaAs well. Neighbouring wells differ by the phase $qd$, so the edge amplitudes sum to

$$|V|\simeq|A_1|\left|1+(-1)^Me^{iqd}\right|=
\begin{cases}2|A_1||\cos(qd/2)|,&M\text{ even}\\2|A_1||\sin(qd/2)|,&M\text{ odd.}\end{cases}$$

For $M=10$ the computed ratio of $|V|$ at $qd=\pi/2$ to that at $q=0$ is $5.31/7.27=0.73$, against $\cos(\pi/4)=0.71$. At $qd=\pi$ the roles are reversed: $M=10$ gives zero and $M=11$ gives 6.5 meV. The parity rule is thus a statement about a Gamma state with definite phase on both sides of the AlAs layer. If $q$ is not resolved, both parities show mixing.

**A single GaAs well.** Let one Gamma state meet two separate AlAs layers, each touching no other GaAs. It couples to their X states with one-interface amplitudes $A_L$ and $A_R$. With all three levels at energy zero,

$$\begin{pmatrix}0&A_L&A_R\\A_L&0&0\\A_R&0&0\end{pmatrix}\quad\text{has eigenvalues}\quad 0,\ \pm\sqrt{A_L^2+A_R^2}.$$

The relative sign disappears, so neither $N$ nor $M$ switches the mixing off. Using the superlattice edge amplitude as an estimate, the outer levels are $2\sqrt2\times3.69\approx10$ meV apart.

**Graded interfaces.** Let $c_j$ be the Al fraction of plane $j$, and replace it by $(c_{j-1}+2c_j+c_{j+1})/4$. Shifting the summation index moves this average onto the scattering amplitudes, with a sign change for each neighbour:

$$V=\sum_j c_j(-1)^{j-1}\,\frac{2w_j-w_{j-1}-w_{j+1}}{4}.$$

Only a second difference of $w$ remains, which is small for smooth envelopes. The computed coupling for $M=10$ falls from 7.3 to 0.4 meV. This profile is a special case. Weights $\alpha,\,1-2\alpha,\,\alpha$ multiply the leading term by $1-4\alpha$, which vanishes at $\alpha=1/4$; other values of $\alpha$ leave much more of the coupling. This treats each plane as a uniform average alloy; lateral disorder is not included.

**Monolayer islands.** Suppose one interface is displaced by a monolayer over an area fraction $p$, and the states average over many islands. The displaced part contributes with reversed sign. If the amplitudes are otherwise equal and in-plane scattering is neglected, an even nominal $M$ gives

$$V=A_1\left[1+(1-p)-p\right]=2A_1(1-p).$$

At $p=1/2$ half the even-layer coupling remains, and the distinction between nominally even and odd layers is gone. Islands much wider than the states act instead as separate regions, each with its own parity. These estimates were not computed with a lateral model.

## What to do about it

1. Specify the AlAs layer by its number of monolayers. At 0.283 nm each, a thickness uncertain by one monolayer leaves the selection rule undetermined.
2. Choose even $M$ for mixing at $q=0$ with the lowest X subband, and odd $M$ to suppress it. For odd $M$, check that the second X subband is not close to the Gamma level.
3. Use the GaAs width to approach resonance and a continuous control to pass through it. If $V$ barely changes with the control, the minimum one-electron gap is $2|V|$. An electric field along $z$ breaks the rotation symmetry, so with that control odd $M$ can mix too.
4. In a two-valley envelope calculation, give the interface terms their relative sign. A simple form is
$$H_{\Gamma X}=\gamma\left[\delta(z-z_L)+(-1)^M\delta(z-z_R)\right],$$
where $z_L$ and $z_R$ are the interfaces of one AlAs layer and $\gamma$ is fitted to a microscopic calculation or a measured gap. Where the coupling depends on envelope slopes, as in the chain, $\gamma$ changes with the layer width and the subband, so a value fitted to one pair of states need not serve another. For even envelopes it gives $V=\gamma f(z_L)g(z_L)[1+(-1)^M]$. Unlike the chain, it needs no envelope slope. The chain gives an interface As plane exactly the mean of the two bulk site energies. In the crystal this energy may depart from the mean by some $s$, equal at both interfaces by the rotation symmetry. At fixed envelopes, that adds $s\,[f_0g_0+(-1)^Mf_Mg_M]$ to $V$, which has the form above. Symmetry does not fix the sign of $s$, so for even $M$ this term can strengthen or weaken the mixing.
5. Treat a weak parity contrast as a question about the interfaces and about phase coherence between the wells. Grading that stays symmetric about the original centre of the layer keeps the odd-layer zero and, for the profiles above, lowers the even-layer coupling by an amount that depends on the profile. One half-mixed plane at each interface spreads $M$ monolayers of Al over $M+1$ planes, moves the centre to the other kind of plane and exchanges the two parities. Unequal grading breaks the rotation symmetry, so odd layers can then mix too. Islands and unresolved $q$ also blur the difference between even and odd layers.

The complete set of computed values is in the numerical output below.

## Computed results

```
monolayer b = 0.283 nm; target crossing = 3.5 nm
Gamma edges GaAs, AlAs = 0.0, 1.0 eV
X edges GaAs, AlAs (calibrated) = 0.5, 0.1628 eV
masses: Gamma GaAs 0.067, X AlAs 0.8 m_e
GaAs site energy, t1 = 2.0902, 0.2869 eV
AlAs minus GaAs: site, t1 = 0.3314, 0.3343 eV
common t2, t3 = -0.9201, -0.4119 eV
N=12 M=10 valley levels Gamma, X = 0.2121, 0.2038 eV
coupling |V| at q=0, N=12:
  M= 6: 11.029 meV
  M= 7: 0.000 meV
  M= 8: 8.932 meV
  M= 9: 0.000 meV
  M=10: 7.265 meV
  M=11: 0.000 meV
  M=12: 5.992 meV
  M=13: 0.000 meV
M=10 left, right edge = +3.690, +3.690 meV
  V direct = +7.265 meV; left w/2 = +3.179 meV
M=11 left, right edge = -3.369, +3.369 meV
  V direct = -0.000 meV; left w/2 = -2.924 meV
M=10 |V| at qd=pi/2 = 5.305 meV
|V| at qd=pi: M=10 0.000, M=11 6.492 meV
N=13 M=10 |V| = 6.739 meV
second X subband, M=10, 11: 0.000, 8.901 meV
cation-plane orbitals, M=10, 11: 0.000, 7.006 meV
graded interfaces, M=10: |V| = 0.400 meV
M=10: N, width nm, detuning, full gap, two-level gap (meV)
  10 2.830 +60.11 62.48 62.47
  11 3.113 +31.77 35.40 35.40
  12 3.396 +7.66 16.45 16.43
  13 3.679 -13.19 18.89 18.86
  14 3.962 -31.04 33.50 33.49
  15 4.245 -46.65 48.11 48.11
N=12 M=10: X edge at minimum = 0.1710 eV
  minimum gap = 14.447 meV; 2|V| = 14.421 meV
N=12 M=11: X edge at minimum = 0.1787 eV
  minimum gap = 0.000 meV; 2|V| = 0.000 meV
```
